# Why Light Reveals Singly Negative Carbon Vacancies in n-Type 4H-SiC

In equilibrium, with enough donors present, a carbon vacancy in n-type 4H-SiC holds two extra electrons and has no unpaired spin. Yet illumination can strengthen the paramagnetic signal of the singly negative vacancy. This requires neither new vacancies nor a change in which charge state is stable in equilibrium. The signal counts unpaired spins, and under steady illumination their number is set by rates, not by the lowest free energy.

## Three charge states and their equilibrium

Let a vacancy hold \(N=0,1,2\) electrons beyond its neutral state. The three charge states are \(V^0\), \(V^-\) and \(V^{2-}\), with shares \(f_0,f_1,f_2\) that add to one. In \(V^0\) and \(V^{2-}\) the electrons are paired and the spin is zero; \(V^-\) has spin 1/2. At fixed temperature, and without microwave saturation, the signal is proportional to \(f_1\).

Measure energies from the conduction-band edge. The first extra electron is bound by \(E_1\), the second by \(E_2\), each after the lattice has relaxed. The vacancy has "negative U":

\[
U=E_1-E_2<0 .
\]

The second electron is bound more strongly than the first because the lattice relaxation it brings outweighs the electrons' repulsion. Two \(V^-\) can therefore lower their energy by \(|U|\) on becoming one \(V^0\) and one \(V^{2-}\).

With Fermi level \(\mu\), the statistical weights are

\[
w_0=1,\qquad w_1=2e^{(E_1+\mu)/kT},\qquad
w_2=e^{(E_1+E_2+2\mu)/kT}.
\]

The factor 2 counts the two spin directions. The weights \(w_2\) and \(w_0\) are equal at \(\mu=-(E_1+E_2)/2\), and above this level \(V^{2-}\) is favoured over \(V^0\).

How large can \(f_1\) be? Dividing \(f_0+f_1+f_2=1\) by \(f_1\) gives

\[
\frac1{f_1}=1+\frac{f_0}{f_1}+\frac{f_2}{f_1}.
\]

The sum of two positive numbers is at least twice the root of their product. Hence, in or out of equilibrium,

\[
f_1\le\frac1{1+2\sqrt R},\qquad R=\frac{f_0f_2}{f_1^2},
\]

with equality when \(f_0=f_2\). In equilibrium the Fermi level cancels from \(R\):

\[
R_{\rm eq}=\frac{w_0w_2}{w_1^2}=\frac14e^{(E_2-E_1)/kT},
\qquad
f_1\le\frac1{1+e^{|U|/2kT}} .
\]

Take \(E_1=0.50\) eV and \(E_2=0.70\) eV, so \(U=-0.20\) eV. The bound is 0.02 at 300 K and \(8\times10^{-11}\) at 50 K. No choice of doping can lift an equilibrium population above it.

## What light changes

Let \(n\) be the free-electron density, \(c_1\) the coefficient for electron capture by \(V^0\), and \(c_2\) that for capture by \(V^-\). Let \(e_1\) and \(e_2\) be the thermal emission rates of \(V^-\) and \(V^{2-}\), and \(\sigma_1\) and \(\sigma_2\) their photoionization cross sections. The photon flux is \(F\). The photon energy is too low to create holes, so all transitions run along the chain

\[
V^{2-}\rightleftharpoons V^-+e^-,\qquad
V^-\rightleftharpoons V^0+e^- .
\]

In a steady state \(f_2\) is constant, so the net flow through the first link is zero. Since \(f_0\) is constant too, the same holds for the second:

\[
(e_2+\sigma_2F)f_2=c_2nf_1,\qquad
(e_1+\sigma_1F)f_1=c_1nf_0 .
\]

Therefore

\[
\frac{f_1}{f_2}=\frac{e_2+\sigma_2F}{c_2n},\qquad
\frac{f_0}{f_1}=\frac{e_1+\sigma_1F}{c_1n}.
\]

In the dark, these ratios must reproduce the statistical weights, which fixes \(e_1\) and \(e_2\). When photoionization is much faster than thermal emission, dividing the second ratio by the first gives

\[
R_{\rm light}=\frac{\sigma_1c_2}{\sigma_2c_1}.
\]

The exponential penalty \(e^{|U|/kT}\) has gone. The energies still influence the cross sections and capture coefficients, but the populations no longer obey a Boltzmann factor. This is possible because light drives the ionizing steps without an equal reverse process.

A small \(R_{\rm light}\) permits a large \(f_1\); it does not guarantee one. At fixed \(n\), the maximum requires \(f_0=f_2\), or \(\sigma_1F/(c_1n)=c_2n/(\sigma_2F)\). Thus

\[
F_{\rm best}=n\sqrt{\frac{c_1c_2}{\sigma_1\sigma_2}} .
\]

Well below this flux most vacancies not in \(V^-\) are \(V^{2-}\); well above it they are \(V^0\). Light strengthens the signal up to the optimum and weakens it beyond.

## Why the return is slow

An electron returning to \(V^-\) meets a repulsive Coulomb field, whereas one approaching \(V^0\) does not. Suppose that capture happens at short range, with equal spin-averaged strength in both cases, and is proportional to the electron's probability density at the vacancy. The ratio \(c_2/c_1\) is then the thermal average of the reduction of that density by repulsion.

For an electron of effective mass \(m^*m_e\) in a medium of relative permittivity \(\epsilon\), the effective Rydberg is \(Ry^*=(13.6\ \mathrm{eV})\,m^*/\epsilon^2\). Measure length in effective Bohr radii and put \(E=k^2Ry^*\). The spherical wave \(\phi(r)\) obeys

\[
r\phi''+2\phi'+(k^2r-2)\phi=0 .
\]

Try \(\phi=\int_{-1}^{1}e^{ikrs}g(s)\,ds\). Substitution produces a term \(k^2r(1-s^2)g\,e^{ikrs}\). Since \(kr\,e^{ikrs}=-i\,\partial_se^{ikrs}\), integration by parts turns it into \(ik[(1-s^2)g]'e^{ikrs}\); the end terms vanish for bounded \(g\). The equation is satisfied if

\[
ik(1-s^2)g'=2g,\qquad
g=\left(\frac{1+s}{1-s}\right)^{-i\eta},\qquad \eta=\frac1k .
\]

At the origin put \(s=\tanh v\). The standard Fourier integral of \(\mathrm{sech}^2v\) gives

\[
\phi(0)=\int_{-\infty}^{\infty}\mathrm{sech}^2v\,e^{-2i\eta v}dv
=\frac{2\pi\eta}{\sinh\pi\eta}.
\]

At large \(r\) the two ends of the \(s\) interval dominate. Near \(s=1\), with \(s=1-t\), the integral \(\int_0^\infty e^{-ikrt}t^{i\eta}dt=\Gamma(1+i\eta)(ikr)^{-1-i\eta}\) has modulus \(|\Gamma(1+i\eta)|e^{\pi\eta/2}/(kr)\). The other end gives the complex conjugate. The wave amplitude is thus \(2|\Gamma(1+i\eta)|e^{\pi\eta/2}/(kr)\), against \(2/(kr)\) for a free wave with \(\phi(0)=2\). Comparing central densities at equal outer amplitude, and using \(|\Gamma(1+i\eta)|^2=\pi\eta/\sinh\pi\eta\), we find

\[
C(E)=\frac{(\pi\eta/\sinh\pi\eta)^2}{e^{\pi\eta}\,\pi\eta/\sinh\pi\eta}
=\frac{y}{e^y-1},\qquad
y=2\pi\eta=2\pi\sqrt{\frac{Ry^*}{E}} .
\]

For thermal electrons with \(x=E/kT\), the average is

\[
\langle C\rangle=\frac2{\sqrt\pi}\int_0^\infty
\sqrt x\,e^{-x}\,\frac{y}{e^y-1}\,dx,
\qquad y=\frac b{\sqrt x},\quad b=2\pi\sqrt{\frac{Ry^*}{kT}} .
\]

When \(b\) is large, \(y/(e^y-1)\approx ye^{-y}\). The integrand becomes \(b\exp(-x-b/\sqrt x)\), whose exponent is stationary at \(z=(b/2)^{2/3}=(\pi^2Ry^*/kT)^{1/3}\). There \(x+b/\sqrt x=3z\), and its second derivative is \(3/(2z)\). The Gaussian integral is \(\sqrt{4\pi z/3}\,e^{-3z}\); with \(b=2z^{3/2}\),

\[
\langle C\rangle\approx\frac8{\sqrt3}\,z^2e^{-3z}.
\]

Slow electrons rarely reach the vacancy, and fast ones are scarce. Capture comes mainly from energies near \(zkT\).

The photoelectron leaving \(V^{2-}\) also feels the field of the \(V^-\) it leaves behind. It starts with much more energy than \(kT\), however, so its factor \(C\) is far less severe. This difference makes \(R_{\rm light}\) small: repulsion hinders thermal return much more than optical escape.

## Light does not single out the doubly negative state

One might think that light removes the second electron easily and the remaining one with difficulty. A linear model with one lattice coordinate \(q\) gives the opposite order. Let the energy with \(N\) electrons be

\[
W_N(q)=Na+\frac{uN(N-1)}2-gNq+\frac{q^2}2,\qquad S=\frac{g^2}2 .
\]

Here \(a\) is the site energy, \(u\) the bare repulsion and \(g\) the lattice coupling. Completing the square puts the minimum at \(q=gN\), with energy \(Na+uN(N-1)/2-SN^2\). Differences of minima give \(E_1=-a+S\) and \(E_2=-a-u+3S\), so \(U=u-2S\).

Light ionizes the vacancy before the lattice moves. The final state is then displaced by \(g\) from its own minimum and lies \(g^2/2=S\) above it. The vertical ionization energy is therefore \(E_N+S\) for both charges. With \(S=0.30\) eV these energies are 0.80 eV for \(V^-\) and 1.00 eV for \(V^{2-}\). In this model any photon that can vertically ionize \(V^{2-}\) can also ionize \(V^-\). What protects \(V^-\) is the return path: the \(V^0\) it becomes captures an electron quickly.

## A cold, lightly irradiated crystal

Take \(10^{16}\ \mathrm{cm^{-3}}\) nitrogen donors, half with depth 0.06 eV and half with depth 0.12 eV, and \(N_V=10^{15}\ \mathrm{cm^{-3}}\) vacancies. The temperature is 50 K, so \(kT=0.00431\) eV. Light of 1.5 eV arrives at 100 mW/cm², a flux \(F=4.16\times10^{17}\ \mathrm{cm^{-2}s^{-1}}\).

Choose \(m^*=0.39\) and \(\epsilon=9.8\), which give \(Ry^*=0.0553\) eV. The thermal integral, evaluated by quadrature, is \(3.4\times10^{-5}\); the saddle formula gives \(3.3\times10^{-5}\). A capture cross section of \(10^{-15}\ \mathrm{cm^2}\) for \(V^0\), times the mean thermal speed, gives \(c_1=7.0\times10^{-9}\ \mathrm{cm^3/s}\). Hence \(c_2=2.4\times10^{-13}\ \mathrm{cm^3/s}\).

The photoelectron from \(V^{2-}\) has \(1.5-1.0=0.5\) eV, for which \(C=0.295\). With \(\sigma_1=10^{-17}\ \mathrm{cm^2}\) and the same short-range optical strength, \(\sigma_2=2.95\times10^{-18}\ \mathrm{cm^2}\). Photoionization of \(V^{2-}\) then proceeds at \(\sigma_2F=1.23\ \mathrm{s^{-1}}\).

Next we need \(n\), which changes when vacancies release electrons to the donors. For three equivalent conduction valleys the effective density of states is

\[
N_c=6\left(\frac{m^*m_ekT}{2\pi\hbar^2}\right)^{3/2}
=1.25\times10^{18}\ \mathrm{cm^{-3}} .
\]

Donors in equilibrium with the band, with two spin directions when neutral, obey

\[
n=K\,\frac{N_D^0}{N_D^+},\qquad
K=\frac{N_c}{2}e^{-0.06\,\mathrm{eV}/kT}
=5.6\times10^{11}\ \mathrm{cm^{-3}},
\]

where \(N_D^0\) and \(N_D^+\) are the neutral and ionized shallow donors. The deeper donors are nearly all neutral. In the dark each vacancy takes two electrons, so \(N_D^+=2N_V\). The shallow donors number \(5N_V\), leaving \(N_D^0=3N_V\) and \(n=\tfrac32K=8.4\times10^{11}\ \mathrm{cm^{-3}}\). The Fermi level is then \(-0.061\) eV, far above the crossover at \(-0.60\) eV. The equilibrium ratio \(f_1/f_2=2e^{-(E_2+\mu)/kT}\) is about \(8\times10^{-65}\).

Under light, neglect \(f_0\) for the moment and write \(f=f_1\). Charge neutrality gives \(N_D^+=(2-f)N_V\), since \(n\ll N_V\). Thus \(n=K(3+f)/(2-f)\), and the first balance becomes

\[
\frac f{1-f}=r\,\frac{2-f}{3+f},\qquad
r=\frac{\sigma_2F}{c_2K}\approx9.1 .
\]

Multiplying out gives \(3f+f^2=r(2-3f+f^2)\), or

\[
(r-1)f^2-3(r+1)f+2r=0 .
\]

The root between zero and one is \(f=0.75\). Solving the full charge balance by root finding, with \(V^0\) included, gives shares of 0.75 for \(V^-\), 0.25 for \(V^{2-}\) and \(2.7\times10^{-4}\) for \(V^0\). The free-electron density has doubled to \(1.7\times10^{12}\ \mathrm{cm^{-3}}\), and \(V^-\) recaptures electrons at \(c_2n=0.41\ \mathrm{s^{-1}}\). The photoionization rate of \(V^{2-}\) divided by this recapture rate, \(1.23/0.41=3\), is the ratio of \(V^-\) to \(V^{2-}\).

The loss to \(V^0\) is small although \(V^-\) is photoionized at \(4.2\ \mathrm{s^{-1}}\), because \(V^0\) captures an electron at \(1.2\times10^4\ \mathrm{s^{-1}}\).

In weak light \(r\ll1\), and the quadratic reduces to \(f\approx2r/3\): the signal is proportional to power. At 1, 10 and 1000 mW/cm², with temperature fixed, the full solution gives 0.055, 0.32 and 0.96. For the rates at 100 mW/cm² and \(n\) held fixed, \(R_{\rm light}=1.2\times10^{-4}\). The greatest possible share is 0.98, at about 31 times the flux used here. In the full charge balance \(n\) rises with the flux, and the same maximum is reached at about 41 times.

## Two causes, removed one at a time

Set the repulsion factor for thermal capture to one and keep the same light and optical cross sections. The \(V^-\) share falls from 0.75 to \(2\times10^{-4}\). Restore the repulsion, but give the donors zero depth so that they release nearly all their electrons. The share is then \(6\times10^{-4}\). In this model, which has no lattice barriers to capture, both causes are needed at this light intensity: repulsion makes each encounter ineffective, and donor freeze-out makes encounters few.

Temperature acts on both. Warming raises \(K\) exponentially and helps electrons to overcome the repulsion. Under the same light, and with the capture cross section of \(V^0\) held fixed, the share is 0.98 at 40 K, 0.15 at 60 K, 0.004 at 77 K and \(2\times10^{-4}\) at 100 K. Heating by the lamp therefore matters. At 50 K, one kelvin of warming costs 2% of the signal through spin polarization alone, if the number of \(V^-\) stays fixed; the faster recapture costs more.

When the light is switched off, the spins do not vanish at once. Without lattice barriers, numerical integration of the rate equations gives a half-time of 2.1 s. The initial recapture rate alone would give \(\ln2/0.41=1.7\) s; the decay slows because returning electrons leave the donors and \(n\) falls. A weak signal recorded within seconds of switching off the light can thus be a remnant of the illumination. True equilibrium in this example would leave no measurable \(V^-\) to strengthen.

The same integration can drop the assumption that donors stay in equilibrium under light. With a donor capture coefficient of \(10^{-6}\ \mathrm{cm^3/s}\) and a donor photoionization cross section of \(10^{-16}\ \mathrm{cm^2}\), the \(V^-\) share remains 0.75. Donors are photoionized at 42 s⁻¹, but an ionized donor recaptures at more than \(10^6\ \mathrm{s^{-1}}\).

## The model beside real material

The energies are rough values for the carbon vacancy in 4H-SiC, which in reality occupies two inequivalent lattice sites with different levels. The vacancy density suits irradiated material and is far above that of good as-grown epitaxial layers. The cross sections and \(S\) are order-of-magnitude choices, so the share of 0.75 illustrates a regime and does not predict a particular sample.

Several omissions can be sized at 50 K and 100 mW/cm²:

- **Spin and final states.** \(V^-\) can accept only an electron of opposite spin, which halves \(c_2\). \(V^{2-}\) has two electrons to eject, which doubles \(\sigma_2\), but its slower photoelectron has fewer final states, which lowers \(\sigma_2\) by about 15%. Together these changes raise the share to 0.90.
- **Anisotropic mass.** Using 0.31 or 0.58 in the thermal repulsion factor alone changes the share to 0.58 or 0.94.
- **Donor excited states.** The shallow nitrogen donor has two further valley states roughly 0.008 eV above its ground state. At 50 K they raise the neutral donor's effective degeneracy from 2 to about 2.7, which lowers \(K\) and raises the share to about 0.80.
- **Uneven potential.** A sphere that holds, on average, one unit of donor or vacancy charge has a radius of about 46 nm. The Coulomb energy of two unit charges at that distance is 0.003 eV. If the repulsive barrier is lowered by this amount, a Boltzmann factor roughly doubles recapture and reduces the share to 0.62.
- **Lattice barriers.** In the one-coordinate model, the curves for \(N-1\) and \(N\) electrons cross at a height \((E_N-S)^2/4S\) above the starting minimum. To see this, note that their separation there is \(E_N-S\) and changes by \(g\) per unit \(q\), so the displacement is \((E_N-S)/g\). The barriers are 0.033 eV for \(V^0\) and 0.133 eV for \(V^-\). Applying both as classical Boltzmann factors gives 0.71 \(V^-\) and 0.29 \(V^0\). Recapture by \(V^-\) almost stops, but \(V^0\) also refills more slowly. Classical barriers of this size would protect \(V^-\) even without Coulomb repulsion or donor freeze-out, and the signal would outlast the light by far more than 2 s. Tunnelling of the lattice can remove this separate protection. For a phonon energy of 0.05 eV, a Gaussian estimate of zero-point motion replaces \(kT\) in the two barrier factors by about 0.025 eV. The share is then above 0.99 with repulsion and freeze-out both present, but 0.04 without repulsion and 0.12 without freeze-out. Replacing the Gaussian by the model's Poisson distribution of emitted phonons leaves the first share above 0.99 and lowers the other two to about 0.015 and 0.045.
- **Direct donor transfer.** An electron may tunnel from a neutral donor to \(V^-\) without entering the band. Estimate its density at the vacancy, a distance \(\rho\) away, as \(e^{-2\rho/a}/(\pi a^3)\), where \(a=1.3\) nm is now the orbital radius of a shallow donor. Ignoring repulsion, the transfer rate is \(c_1\) times this density, and it matches \(\sigma_2F\) at \(\rho=17.5\) nm. About 18% of vacancies have a neutral donor that close. This is an overestimate: solving the donor orbital in the field of the repelling vacancy shortens the distance to about 14.5 nm and lowers the figure to about 10%. The deeper donors, counted here too, have smaller orbitals that reach less far; allowing for this gives about 7%. Denser doping would make this route more important.

The explanation also has a limited photon range. With a gap of about 3.3 eV, promoting a valence electron into \(V^-\) costs at least \(3.3-0.7=2.6\) eV. Above this threshold holes can appear, and the two-link chain is then incomplete. It can become incomplete at lower photon energies too, because the real vacancy also has donor levels deeper in the gap, through which light can ionize \(V^0\) to \(V^+\). The first is reported about 1.5 to 1.6 eV below the conduction band, close to the photon energy used here, so this path matters whenever \(V^0\) is not scarce. At the other end, a photon of less than \(E_2=0.70\) eV can lift an electron from \(V^{2-}\) into the band only with heat from the lattice. Between 0.70 eV and the vertical energy of 1.00 eV, lattice motion makes ionization possible but weak. Between these limits the signal can grow while \(V^{2-}\) remains the equilibrium state, because the illuminated crystal is not in equilibrium.
